Unit-Transmission Resonances of a Finite Periodic Stack Between Equal Leads

PROBLEM

A longitudinal sound wave of angular frequency ω = 2πf travels along x, at normal incidence, through plane layers. The displacement is u(x) exp(−iωt), and the stress is σ = C u′, where the prime means d/dx. In each layer the density ρ and the elastic modulus C are real, positive and constant, so nothing is absorbed. The sound speed is v = √(C/ρ) and the impedance is Z = ρv. Both u and σ are continuous at every interface, and

σ′ = −ρω²u.

A cell of thickness d, made of a few layers, is repeated N times (N ≥ 2). The stack stands between two half-infinite uniform leads with the same impedance Z_L. "Matched" here means that the leads match each other; they need not match the stack. A wave comes in from the left, and T is the transmitted fraction of its energy flux.

In the infinite periodic medium a Bloch wave gains a factor exp(iθ) per cell. A full pass band is a frequency interval in which θ is real with |cos θ| < 1, and at both ends of which |cos θ| = 1.

(a) Express T for N cells through θ and the properties of one cell.
(b) Show that each full pass band has N−1 interior frequencies at which T = 1 whatever the value of Z_L.
(c) Can T reach 1 at other frequencies in the band? What happens at the band edges?
(d) Apply the results to eight cells of GaAs/AlAs between GaAs leads.

HINTS

1. Carry the pair (ωZ_L u, σ) through a layer by a real 2×2 matrix of determinant 1.
2. A 2×2 matrix obeys its own characteristic equation, so every power of it is a combination of the matrix and the identity.
3. For (b), finding the right values of θ is half the work. One must also show that each value occurs once per band. Differentiate the wave equation with respect to ω and integrate over a cell.
4. For (c), ask when a single cell reflects nothing.

SOLUTION

(a) Transmission of N cells

Let w = ωZ_L u, which has the unit of stress. In a layer of thickness ℓ, with k = ω/v and φ = kℓ, the solution that starts from u₀, σ₀ is

u(ℓ) = u₀ cos φ + [σ₀/(Ck)] sin φ.

Since Ck = ρv²·ω/v = ωZ, this and its derivative give

w(ℓ) = w₀ cos φ + (Z_L/Z) σ₀ sin φ,
σ(ℓ) = −(Z/Z_L) w₀ sin φ + σ₀ cos φ.

The layer matrix is real, and its determinant is cos²φ + sin²φ = 1. The product over one cell is therefore also real with determinant 1:

M = [[a, b], [g, h]],  ah − bg = 1.

Its eigenvalues have product 1 and sum a + h. Writing them as exp(±iθ) gives

cos θ = (a + h)/2.

Now attach the leads to one cell. On the left, u is proportional to exp(ikx) + r exp(−ikx). With the incident amplitude of w set to 1, w = 1 + r and σ = i(1 − r) at the entrance. At the exit w = t and σ = it. The inverse of M is [[h, −b], [−g, a]], so

1 + r = ht − ibt,
i(1 − r) = −gt + iat, that is, 1 − r = at + igt.

Adding the two lines removes r:

2 = t [a + h + i(g − b)].

The leads are equal, so T = |t|² and

4/T = (a + h)² + (g − b)².

Use (a + h)² = (a − h)² + 4ah and (g − b)² = (g + b)² − 4bg. The extra terms add up to 4(ah − bg) = 4, and hence

T₁ = 1/(1 + F),  F = [(a − h)² + (b + g)²]/4.

For N cells the matrix is M^N. The characteristic equation of M reads M² = 2 cos θ M − I. Define S_N = sin Nθ/sin θ. Then

M^N = S_N M − S_{N−1} I.

This holds for N = 1, because S₁ = 1 and S₀ = 0. If it holds for N, one more factor M gives

M^{N+1} = S_N (2 cos θ M − I) − S_{N−1} M = (2 cos θ S_N − S_{N−1}) M − S_N I,

and the bracket is S_{N+1}, because 2 cos θ sin Nθ = sin (N+1)θ + sin (N−1)θ.

The identity term drops out of the difference of the diagonal elements and does not enter the off-diagonal ones. Both a − h and b + g are therefore multiplied by S_N, and

T_N = 1/(1 + F sin²Nθ/sin²θ).

(b) Counting the resonances

Inside a band sin θ ≠ 0, so T_N = 1 if sin Nθ = 0. With θ chosen between 0 and π, this means

θ = mπ/N,  m = 1, 2, …, N−1.

At these points S_N = 0 and S_{N−1} = sin(mπ − θ)/sin θ = −(−1)^m, so M^N = (−1)^m I. The stack hands u and σ from one lead to the other unchanged, apart from a common sign. This is why Z_L does not matter.

It remains to show that θ takes each of these values once. Let u be the Bloch wave with u(d) = exp(iθ) u(0) and σ(d) = exp(iθ) σ(0). It can be chosen to vary smoothly with ω: the vector (b, exp(iθ) − a) is an eigenvector of M, and b ≠ 0 inside a band, since b = 0 would make the eigenvalues equal to the real numbers a and h.

Let p = ∂u/∂ω and q = ∂σ/∂ω. Differentiating u′ = σ/C and σ′ = −ρω²u with respect to ω gives

p′ = q/C,  q′ = −ρω²p − 2ρωu.

Therefore

(u*q − σ*p)′ = σ*q/C − ρω²u*p − 2ρω|u|² + ρω²u*p − σ*q/C = −2ρω|u|².

Integrate this over one cell. Differentiating the Bloch condition gives p(d) = exp(iθ)[p(0) + i(dθ/dω)u(0)], and likewise for q(d) with σ(0). The phase factors cancel against those of u* and σ*, and what remains of the boundary terms is

i(dθ/dω)(u*σ − σ*u) = −2(dθ/dω) J,  J = Im(u*σ).

Hence

(dθ/dω) J = ω ∫ρ|u|² dx > 0, integrated over one cell.

The product on the left is not zero, so dθ/dω is not zero anywhere inside the band. Being continuous, it keeps one sign, and θ is strictly monotone. At the two ends |cos θ| = 1, so θ is 0 or π there, and a strictly monotone function cannot end where it began. Thus θ sweeps the whole range from 0 to π once and passes each mπ/N once. This gives N−1 frequencies. A band cut short by the frequency window under study may show fewer.

The identity has a direct meaning. The mean energy flux is ωJ/2. The mean kinetic energy in a cell is (ω²/4)∫ρ|u|²dx, and the elastic energy is equal to it, as follows from integrating (u*σ)′ = |σ|²/C − ρω²|u|² over a cell, where the left side gives zero. So |dθ/dω| is the energy stored in a cell divided by the flux through it. That time is positive, so the band cannot turn back on itself.

(c) Other points, and the edges

Inside a band T_N = 1 requires sin Nθ = 0 or F = 0. The second case means that a single cell reflects nothing. So N−1 is the full count unless F vanishes somewhere in the band. F is a sum of two squares, and for a cell without special symmetry two conditions on one frequency are in general not met together.

Mirror-symmetric cells are the main exception. With P = diag(1, −1), every layer matrix obeys L⁻¹ = PLP. If the layer sequence reads the same backwards, the cell matrix obeys M⁻¹ = PMP too, which gives a = h at all frequencies. Then F = (b + g)²/4, only one condition remains, and it is often met for leads of any impedance. For example, eight cells of 6 monolayers GaAs, 12 AlAs and 6 GaAs, with the inputs of (d), show 8, 7 and 8 points with T = 1 in the first three bands for Z_L = 20, and 7, 9 and 8 for Z_L = 30, in 10⁶ kg/(m² s).

A related case is a two-layer cell whose first material is also that of the leads. The interface between lead and layer 1 then disappears, and layer 1 merely delays the wave. Only layer 2 reflects. Its matrix has a = h and b + g = (Z₁/Z₂ − Z₂/Z₁) sin φ₂, so

F = ¼ (Z₁/Z₂ − Z₂/Z₁)² sin²φ₂.

This vanishes when layer 2 is a whole number of half waves thick. Multiplying the two layer matrices and taking half the trace gives

cos θ = cos φ₁ cos φ₂ − ½(Z₁/Z₂ + Z₂/Z₁) sin φ₁ sin φ₂.

At φ₂ = π this is −cos φ₁, which lies inside a band unless φ₁ is also a multiple of π. The half-wave point then adds one resonance, unless it falls on some θ = mπ/N. For example, φ₁ = 1.25π gives θ = π/4. With N = 4 this coincides with m = 1, and the count stays at 3.

At a band edge sin²Nθ/sin²θ tends to N², so

T_edge = 1/(1 + N²F).

This is below 1 unless F = 0. At an edge a + h = ±2. If F = 0 as well, then a = h = ±1 and g = −b, and the determinant condition 1 + b² = 1 forces b = 0. So T = 1 at an edge requires M = ±I. This happens at ω = 0, where all phases vanish; that point is the lower edge of the first band and is not interior.

Between resonances T_N is never below 1/(1 + F/sin²θ), because sin²Nθ ≤ 1. It touches this lower envelope at θ = (j − ½)π/N, with j = 1, …, N.

(d) Eight cells of GaAs/AlAs

Each layer has 12 monolayers of 0.283 nm, so it is 3.396 nm thick, and the stack measures 54.3 nm. As inputs of the model, chosen near typical values for longitudinal sound along the [001] growth direction (along [110] or [111] the speeds are 10 to 15 % higher), take 5.32 g/cm³ and 4.73 km/s for GaAs, and 3.76 g/cm³ and 5.65 km/s for AlAs. The digits given below are those of the model with these inputs, not predictions of that accuracy for a real sample; an AlAs density of 3.73 g/cm³ with a speed of 5.68 km/s, together with slightly different monolayer thicknesses, moves the band edges by about 0.2 %. The impedances are Z₁ = 5.32 × 4.73 = 25.16 and Z₂ = 3.76 × 5.65 = 21.24, in 10⁶ kg/(m² s).

Solving cos θ = ±1 numerically gives the first three bands:

band 1: 0 to 0.3588 THz
band 2: 0.3993 to 0.7526 THz
band 3: 0.7638 to 1.1185 THz

Solving cos θ = cos(mπ/8) in band 1 gives, for m = 1 to 7,

0.0472, 0.0944, 0.1416, 0.1887, 0.2356, 0.2823, 0.3276 THz,

or phonon energies from 0.195 to 1.355 meV. The first value can be checked by hand. The transit times are τ₁ = 0.718 ps and τ₂ = 0.601 ps. For small ω the formula for cos θ reduces to

θ² = ω² [τ₁² + τ₂² + (Z₁/Z₂ + Z₂/Z₁) τ₁τ₂] = ω² (1.324 ps)²,

and θ = π/8 gives f = 1/(16 × 1.324 ps) = 0.0472 THz.

The number of points with T = 1 was also found without the transfer matrix, by solving the continuity conditions at all interfaces as one linear system and searching for zeros of the reflectance. The counts are 7, 7 and 8. The eighth point in band 3 is the half-wave point of AlAs:

f = v₂/(2ℓ₂) = 5.65/(2 × 3.396) = 0.8319 THz.

There φ₁ = π × 5.65/4.73 = 1.1945π, so θ = 0.1945π = 1.556 π/8. The point lies between m = 1 (0.8057 THz) and m = 2 (0.8528 THz).

Because the impedances of the two layers and the leads are all close, the dips between most resonances in band 1 are shallow. At its contacts with the lower envelope, T is 0.994 for j = 1, 0.990 for j = 4 and 0.927 for j = 7. Beyond the last resonance it drops to 0.584 for j = 8. At the upper edge F = 0.0276, so T = 1/(1 + 64 × 0.0276) = 0.36.

Real superlattices depart from the model in several ways:

– Thickness errors. Let each layer be one monolayer too thick or too thin, with chance ¼ each. Over 300 random stacks, the mean T at the ideal frequencies stays above 0.99 for m = 1 to 6 and is about 0.96 for m = 7. The lowest single value in this sample is 0.77, but it is no lower bound: other samples of the same size can contain lower values.
– Damping. With a mean free path of 1000 nm, assumed for illustration to be the same at all frequencies, the peaks in band 1 fall to between about 0.94 and 0.95. The third digit depends on how the loss is modelled: 0.938 to 0.947 if the impedances are kept real, 0.937 to 0.946 if the modulus is made complex. One pass through the stack alone gives exp(−54.3/1000) = 0.947.
– Atomic structure. A chain with one mass per monolayer shifts the resonances of band 1 by up to about 0.06 % of their frequency, and those of band 3 by up to about 0.6 %. A real monolayer holds two atomic planes, which this chain ignores, so these figures are only a rough guide to the shifts in a real crystal; a nearest-neighbour chain with two planes per monolayer gives about 0.02 % and 0.2 %. The spacing of the two top resonances in band 1 is 14 % of the frequency of the upper one.
– Temperature. A thermal spectrum proportional to f³/[exp(2πħf/k_BT_s) − 1], with T_s the temperature, peaks at the top of band 1 when T_s = 6.1 K. Already at that temperature about 65 % of such a spectrum lies above band 1, and at 20 K about 98 %. Thermal phonons also arrive at all angles and polarisations, which this model does not cover. Except at a few kelvin, the resonances of band 1 therefore concern a narrow-band phonon beam more than the total heat flow.

VARIATION 1: UNEQUAL LEADS

Let the leads have impedances Z_in and Z_out. What is T at θ = mπ/N?

There M^N = ±I, so u and σ pass through the stack unchanged up to a common sign, and the transmission is that of the two leads in direct contact. Continuity of u and σ gives 1 + r = t and Z_in(1 − r) = Z_out t, hence r = (Z_in − Z_out)/(Z_in + Z_out) and

T = 1 − r² = 4 Z_in Z_out/(Z_in + Z_out)².

For an impedance ratio of 3 this is 12/16 = 0.75. At the N−1 frequencies found in (b), transmission is then no longer complete, and these points need not even be maxima of T. Equal leads are therefore a real condition of the result in (b).

VARIATION 2: A CLOSED GAP

Let the two layers of a cell have equal transit times, so that φ₁ = φ₂ = φ, but different impedances. How many points with T = 1 lie in the second and third bands together?

With c = ½(Z₁/Z₂ + Z₂/Z₁) > 1, the formula for cos θ becomes

cos θ = cos²φ − c sin²φ = 1 − (1 + c) sin²φ.

At φ = π this equals 1, and on both sides it is smaller. The second and third bands touch there, with no gap between them. Each has its own N−1 interior resonances. At the touching point both layer matrices equal −I, so M = I and T = 1 as well.

No further point arises. For any equal leads the two-layer cell has a − h = (Z₂/Z₁ − Z₁/Z₂) sin²φ, so F can vanish only where sin φ = 0. The total is

2(N − 1) + 1 = 2N − 1.

As an example, take layers of 4 nm and 6 nm with speeds of 4 and 6 km/s and densities of 2 and 3 g/cm³. Both transit times are 1 ps, and the bands touch at 0.5 THz. For N = 5 and leads of impedance 11 × 10⁶ kg/(m² s), the same search for zeros of the reflectance finds 9 points.

Numbers in the example were calculated in double precision.
